# Mirror decomposition and magic angle of alternating-twist trilayer graphene: test program

```python
"""
Result under test: mirror-symmetric alternating-twist trilayer graphene equals
a twisted bilayer with tunnelling sqrt(2)*T plus one monolayer cone, and its
first magic angle theta3 obeys sin(theta3/2) = sqrt(2)*sin(theta2/2), where
theta2 is the bilayer magic angle at equal v, w1 and kappa = w0/w1.
Symbols: a lattice constant, K Dirac wave number, v layer velocity, w0 and w1
same- and opposite-sublattice tunnelling, k_theta = 2 K sin(theta/2),
alpha = w1/(hbar v k_theta). Energies in eV, lengths in nm, angles in degrees.
Outer layers are turned by -theta/2, the middle layer by +theta/2.
Plane-wave momenta are stored in units of k_theta.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

A_LAT = 0.246
SPACING = 0.335
VELOCITY = 0.9e6
W1 = 0.110
KAPPA = 0.8
HBARV = sc.hbar * VELOCITY / sc.e * 1e9
K_DIRAC = 4 * np.pi / (3 * A_LAT)

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
PHI = 2 * np.pi / 3 * np.arange(3)
N_DIR = np.column_stack([np.cos(PHI), np.sin(PHI)])
Q = np.column_stack([np.sin(PHI), -np.cos(PHI)])
G_VEC = K_DIRAC * (N_DIR - N_DIR[0])
TAU_B = np.array([0, A_LAT / np.sqrt(3)])


def tunnelling(w0, w1):
    """Three tunnelling matrices from the lattice phases of the sublattices."""
    result = []
    for g in G_VEC:
        phase = np.exp(-1j * g @ TAU_B)
        result.append(np.array([[w0, w1 * phase], [w1 * phase.conj(), w0]]))
    return result


def plane_waves(centre, radius):
    """Outer and middle momenta around the Dirac point of the named layer."""
    m, n = np.meshgrid(np.arange(-9, 10), np.arange(-9, 10))
    g = np.outer(m.ravel(), Q[1] - Q[0]) + np.outer(n.ravel(), Q[2] - Q[0])
    outer, middle = (g, g + Q[0]) if centre == "outer" else (g - Q[0], g)
    return [p[np.linalg.norm(p, axis=1) < radius] for p in (outer, middle)]


def k_theta(theta):
    return 2 * K_DIRAC * np.sin(np.radians(theta) / 2)


def build(theta, n_outer, w1=W1, kappa=KAPPA, centre="middle", k=(0, 0),
          radius=4.1, rotate=False, u_outer=(0, 0), u_middle=0, direct=0,
          shift=(0, 0)):
    """Hamiltonian, x-velocity in units of v, and row of the central wave."""
    p_out, p_mid = plane_waves(centre, radius)
    half = np.radians(theta) / 2 if rotate else 0.0

    def cone(p, angle, potential):
        s1 = np.cos(angle) * SX + np.sin(angle) * SY
        s2 = -np.sin(angle) * SX + np.cos(angle) * SY
        x, y = ((p + np.array(k)) * k_theta(theta)).T
        h = HBARV * (np.kron(np.diag(x), s1) + np.kron(np.diag(y), s2))
        return h + potential * np.eye(len(h)), np.kron(np.eye(len(p)), s1)

    def hop(displacement):
        total = 0
        for q, g, t in zip(Q, G_VEC, tunnelling(kappa * w1, w1)):
            gap = p_mid[None, :, :] - p_out[:, None, :] - q
            link = (np.linalg.norm(gap, axis=2) < 1e-8).astype(float)
            total = total + np.kron(link, t) * np.exp(1j * g @ displacement)
        return total

    h1, v1 = cone(p_out, half, u_outer[0])
    h2, v2 = cone(p_mid, -half, u_middle)
    t1 = hop(np.zeros(2))
    z = np.zeros_like(t1)
    if n_outer == 1:
        ham = np.block([[h1, t1], [t1.conj().T, h2]])
        vel = np.block([[v1, z], [z.T, v2]])
    else:
        h3, v3 = cone(p_out, half, u_outer[1])
        t3 = hop(np.array(shift))
        d = direct * np.eye(len(h1))
        o = np.zeros_like(h1)
        ham = np.block([[h1, d, t1], [d, h3, t3],
                        [t1.conj().T, t3.conj().T, h2]])
        vel = np.block([[v1, o, z], [o, v3, z], [z.T, z.T, v2]])
    p_centre = p_out if centre == "outer" else p_mid
    row = 2 * int(np.argmin(np.linalg.norm(p_centre, axis=1)))
    if centre == "middle":
        row += n_outer * len(h1)
    return ham, vel, row


def near_zero(ham, count):
    energy, vectors = np.linalg.eigh(ham)
    pick = np.argsort(abs(energy))[:count]
    return energy[pick], vectors[:, pick]


def dirac(theta, n_outer, **options):
    """Signed Dirac velocity over v, central weight and the doublet states."""
    ham, vel, row = build(theta, n_outer, **options)
    states = near_zero(ham, 2)[1]
    frame = states @ np.linalg.inv(states[row:row + 2])
    frame = frame / np.linalg.norm(frame, axis=0)
    speed = frame[:, 0].conj() @ vel @ frame[:, 1]
    return speed, abs(frame[row, 0]) ** 2, frame


def magic(n_outer, low, high, **options):
    return brentq(lambda t: dirac(t, n_outer, **options)[0].real,
                  low, high, xtol=1e-12)


# Lattice phases give the vector form of the tunnelling matrices.
for n_hat, t in zip(N_DIR, tunnelling(0.3, 0.7)):
    assert np.allclose(t, 0.3 * np.eye(2) + 0.7 * (n_hat[0] * SX + n_hat[1] * SY))

# Magic angles from two separate searches, the trilayer one without the mirror.
theta2 = magic(1, 0.90, 1.30)
theta3 = magic(2, 1.30, 1.80)
sine_ratio = np.sin(np.radians(theta3) / 2) / np.sin(np.radians(theta2) / 2)
assert abs(sine_ratio - np.sqrt(2)) < 1e-7
theta3_large = magic(2, 1.30, 1.80, radius=5.1)
assert abs(theta3_large - theta3) < 1e-3
alpha2 = W1 / (HBARV * k_theta(theta2))
alpha3 = W1 / (HBARV * k_theta(theta3))

# The whole velocity curve scales, also away from the magic angle.
for t2 in (1.2, 1.6, 2.5):
    t3 = 2 * np.degrees(np.arcsin(np.sqrt(2) * np.sin(np.radians(t2) / 2)))
    s2, s3 = dirac(t2, 1)[0], dirac(t3, 2)[0]
    assert abs(s2 - s3) < 1e-8 and abs(s3.imag) < 1e-8

# The projected velocity equals the slope of the trilayer bands.
step = 1e-4
levels = near_zero(build(1.9, 2, k=(step, 0))[0], 2)[0]
slope = np.ptp(levels) / (2 * step * HBARV * k_theta(1.9))
speed_19 = dirac(1.9, 2)[0].real
assert abs(slope - abs(speed_19)) < 1e-3

# First-shell velocity formula against diagonalization in the first shell.
for n_outer in (1, 2):
    for kappa in (0.0, 0.5, 0.8):
        x = n_outer * (W1 / (HBARV * k_theta(1.9))) ** 2
        formula = (1 - 3 * x) / (1 + 3 * x * (1 + kappa ** 2))
        found = dirac(1.9, n_outer, kappa=kappa, radius=1.1)[0]
        assert abs(found - formula) < 1e-8
shell2, shell3 = [2 * np.degrees(np.arcsin(W1 * np.sqrt(3 * n)
                  / (2 * HBARV * K_DIRAC))) for n in (1, 2)]

# Full trilayer spectrum against bilayer plus cone, with mirror-even extras.
K_GENERIC = (0.31, 0.17)
general = dict(centre="outer", k=K_GENERIC)


def sector_levels(direct, u_middle, rotate):
    even = np.linalg.eigvalsh(build(theta3, 1, w1=np.sqrt(2) * W1,
                              u_outer=(direct, 0), u_middle=u_middle,
                              rotate=rotate, **general)[0])
    momenta = plane_waves("outer", 4.1)[0] + np.array(K_GENERIC)
    odd = HBARV * k_theta(theta3) * np.linalg.norm(momenta, axis=1)
    return np.sort(np.concatenate([even, odd - direct, -odd - direct]))


split_error = 0.0
for direct, u_mid, rot in ((0, 0, False), (0.007, 0.013, True)):
    full = np.linalg.eigvalsh(build(theta3, 2, direct=direct, u_middle=u_mid,
                                    rotate=rot, **general)[0])
    error = np.max(abs(full - sector_levels(direct, u_mid, rot)))
    split_error = max(split_error, error)
assert split_error < 1e-10

# A lateral shift of one outer layer spoils the split.
SHIFT = 0.02
shifted = np.linalg.eigvalsh(build(theta3, 2, shift=(SHIFT, 0), **general)[0])
mid = len(shifted) // 2
shift_effect = np.max(abs(shifted - sector_levels(0, 0, False))[mid - 2:mid + 2])
assert shift_effect > 1e-4

# At the outer Dirac point a flat doublet coexists with the untouched cone.
ham, vel, _ = build(theta3, 2, centre="outer")
zero_energy, zero_states = near_zero(ham, 4)
cone_speeds = np.linalg.eigvalsh(zero_states.conj().T @ vel @ zero_states)
assert np.max(abs(zero_energy)) < 1e-9
assert np.allclose(cone_speeds, [-1, 0, 0, 1], atol=1e-5)

# Outer potential difference and direct outer tunnelling at that point.
_, weight, frame = dirac(theta3, 1, w1=np.sqrt(2) * W1, centre="outer")
n_rows = 2 * len(plane_waves("outer", 4.1)[0])
outer_weight = np.sum(abs(frame[:n_rows, 0]) ** 2)


def outer_point(**options):
    return np.sort(near_zero(build(theta3, 2, centre="outer", **options)[0], 4)[0])


small = 1e-4
levels = outer_point(u_outer=(small / 2, -small / 2))
assert np.allclose(abs(levels), small / 2 * np.sqrt(weight), rtol=0.02)
levels = outer_point(direct=small)
assert np.allclose(levels[:2], -small, rtol=1e-6)
assert np.allclose(levels[2:], small * outer_weight, rtol=0.02)
U_DIFF, DIRECT = 0.010, 0.005
u_levels = outer_point(u_outer=(U_DIFF / 2, -U_DIFF / 2))
g_levels = outer_point(direct=DIRECT)
field = U_DIFF / (2 * SPACING) * 10

# Pauli-matrix rotation: position and depth of the velocity minimum.
rotated = []
for n_outer, start in ((1, theta2), (2, theta3)):
    fit = minimize_scalar(lambda t: abs(dirac(t, n_outer, rotate=True)[0]),
                          bounds=(start - 0.1, start + 0.1), method="bounded",
                          options={"xatol": 1e-7})
    assert abs(fit.x / start - 1) < 0.01
    rotated.append((fit.x, fit.fun))

# Different kappa at the two angles.
KAPPA_LOW = 0.7
theta2_low = magic(1, 0.90, 1.30, kappa=KAPPA_LOW)

# Flat-band width from the triangle between both Dirac points and Gamma.
top = 0.0
for i in range(7):
    for j in range(7 - i):
        point = (i * Q[1] - j * Q[0]) / 6
        ham = build(theta3, 1, w1=np.sqrt(2) * W1, k=point, radius=5.1)[0]
        e = np.linalg.eigvalsh(ham)
        half = len(e) // 2
        top = max(top, np.max(abs(e[half - 1:half + 1])))
width = 2 * top

# Lattice correction to the linear cone at wave number k_theta.
bonds = A_LAT / np.sqrt(3) * np.column_stack([-np.sin(PHI), np.cos(PHI)])
ring = np.linspace(0, 2 * np.pi, 120, endpoint=False)
kt3 = k_theta(theta3)
wave = np.array([K_DIRAC, 0]) + kt3 * np.column_stack([np.cos(ring), np.sin(ring)])
lattice = abs(np.exp(1j * wave @ bonds.T).sum(axis=1))
nonlinear = np.max(abs(lattice / (np.sqrt(3) / 2 * A_LAT * kt3) - 1))

EPS_R, TEMP = 6.0, 4.0
period = A_LAT / (2 * np.sin(np.radians(theta3) / 2))
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * EPS_R * period * 1e-9)
thermal = sc.k * TEMP / sc.e

print(f"lattice constant a = {A_LAT:.3f} nm")
print(f"layer spacing = {SPACING:.3f} nm")
print(f"layer velocity v = {VELOCITY:.2e} m/s")
print(f"hbar v = {HBARV:.4f} eV nm")
print(f"Dirac wave number K = {K_DIRAC:.3f} 1/nm")
print(f"tunnelling w1 = {W1*1e3:.1f} meV")
print(f"tunnelling w0 = {KAPPA*W1*1e3:.1f} meV")
print(f"kappa = w0/w1 = {KAPPA:.2f}")
print(f"even-sector tunnelling sqrt(2) w1 = {np.sqrt(2)*W1*1e3:.2f} meV")
print(f"first-shell bilayer magic angle = {shell2:.4f} deg")
print(f"first-shell trilayer magic angle = {shell3:.4f} deg")
print(f"bilayer magic angle = {theta2:.4f} deg")
print(f"trilayer magic angle = {theta3:.4f} deg")
print(f"trilayer magic angle = {np.radians(theta3):.6f} rad")
print(f"ratio of half-angle sines = {sine_ratio:.8f}")
print(f"ratio of magic angles = {theta3/theta2:.8f}")
print(f"square root of 2 = {np.sqrt(2):.8f}")
print(f"bilayer alpha at magic angle = {alpha2:.5f}")
print(f"trilayer alpha at magic angle = {alpha3:.5f}")
print(f"larger-basis change of angle = {theta3_large-theta3:.1e} deg")
print(f"trilayer k_theta = {kt3:.4f} 1/nm")
print(f"trilayer hbar v k_theta = {HBARV*kt3*1e3:.2f} meV")
print(f"trilayer moire period = {period:.3f} nm")
print(f"largest error of mirror split = {split_error:.1e} eV")
print(f"trilayer Dirac velocity at 1.9 deg = {speed_19:.5f} v")
print(f"band slope at 1.9 deg = {slope:.5f} v")
print("four velocities at outer Dirac point =",
      " ".join(f"{abs(s) if abs(s) < 5e-6 else s:.5f}" for s in cone_speeds), "v")
print(f"flat-band full width = {width*1e3:.2f} meV")
print(f"central-wave weight Z = {weight:.4f}")
print(f"outer-layer weight of even mode at outer Dirac point = {outer_weight:.4f}")
print(f"rotated-Pauli bilayer angle = {rotated[0][0]:.4f} deg")
print(f"rotated-Pauli trilayer angle = {rotated[1][0]:.4f} deg")
print(f"rotated-Pauli angle ratio = {rotated[1][0]/rotated[0][0]:.6f}")
print(f"rotated-Pauli bilayer least speed = {rotated[0][1]:.1e} v")
print(f"rotated-Pauli trilayer least speed = {rotated[1][1]:.1e} v")
print(f"lattice correction to cone at k_theta = {nonlinear*100:.2f} %")
print(f"bilayer angle at kappa {KAPPA_LOW:.1f} = {theta2_low:.4f} deg")
print(f"angle ratio with unequal kappa = {theta3/theta2_low:.5f}")
print(f"outer potential difference U = {U_DIFF*1e3:.1f} meV")
print(f"internal field for U = {field:.3f} MV/cm")
print("levels with U =", " ".join(f"{x*1e3:.3f}" for x in u_levels), "meV")
print(f"first-order level size with U = {U_DIFF/2*np.sqrt(weight)*1e3:.3f} meV")
print(f"lateral shift of one outer layer = {SHIFT:.3f} nm")
print(f"largest central-level change by shift (in a cone level) = {shift_effect*1e3:.2f} meV")
print(f"direct outer tunnelling g = {DIRECT*1e3:.1f} meV")
print("levels with g at outer Dirac point =", " ".join(f"{x*1e3:.3f}" for x in g_levels), "meV")
print(f"temperature = {TEMP:.1f} K")
print(f"thermal energy = {thermal*1e3:.3f} meV")
print(f"relative permittivity = {EPS_R:.1f}")
print(f"Coulomb energy at moire period = {coulomb*1e3:.2f} meV")
print(f"Coulomb energy over flat-band width = {coulomb/width:.2f}")
print("tests ok")
```

Running it gives:

```
lattice constant a = 0.246 nm
layer spacing = 0.335 nm
layer velocity v = 9.00e+05 m/s
hbar v = 0.5924 eV nm
Dirac wave number K = 17.028 1/nm
tunnelling w1 = 110.0 meV
tunnelling w0 = 88.0 meV
kappa = w0/w1 = 0.80
even-sector tunnelling sqrt(2) w1 = 155.56 meV
first-shell bilayer magic angle = 1.0822 deg
first-shell trilayer magic angle = 1.5305 deg
bilayer magic angle = 1.0693 deg
trilayer magic angle = 1.5122 deg
trilayer magic angle = 0.026393 rad
ratio of half-angle sines = 1.41421356
ratio of magic angles = 1.41423409
square root of 2 = 1.41421356
bilayer alpha at magic angle = 0.58434
trilayer alpha at magic angle = 0.41319
larger-basis change of angle = 9.7e-04 deg
trilayer k_theta = 0.4494 1/nm
trilayer hbar v k_theta = 266.22 meV
trilayer moire period = 9.321 nm
largest error of mirror split = 3.4e-15 eV
trilayer Dirac velocity at 1.9 deg = 0.11791 v
band slope at 1.9 deg = 0.11791 v
four velocities at outer Dirac point = -1.00000 0.00000 0.00000 1.00000 v
flat-band full width = 5.31 meV
central-wave weight Z = 0.1705
outer-layer weight of even mode at outer Dirac point = 0.4704
rotated-Pauli bilayer angle = 1.0693 deg
rotated-Pauli trilayer angle = 1.5122 deg
rotated-Pauli angle ratio = 1.414228
rotated-Pauli bilayer least speed = 4.8e-04 v
rotated-Pauli trilayer least speed = 6.9e-04 v
lattice correction to cone at k_theta = 1.65 %
bilayer angle at kappa 0.7 = 1.0719 deg
angle ratio with unequal kappa = 1.41084
outer potential difference U = 10.0 meV
internal field for U = 0.149 MV/cm
levels with U = -2.064 -2.064 2.064 2.064 meV
first-order level size with U = 2.065 meV
lateral shift of one outer layer = 0.020 nm
largest central-level change by shift (in a cone level) = 9.74 meV
direct outer tunnelling g = 5.0 meV
levels with g at outer Dirac point = -5.000 -5.000 2.352 2.352 meV
temperature = 4.0 K
thermal energy = 0.345 meV
relative permittivity = 6.0
Coulomb energy at moire period = 25.75 meV
Coulomb energy over flat-band width = 4.85
tests ok
```
